# Four Metal Orbitals Around a Tetrahedral Oxygen Vacancy: a program that tests the result

```python
# Result under test: four equivalent orthonormal orbitals at the corners of a
# regular tetrahedron, on-site energy e and common pair coupling t, have one
# level e + 3t and three levels e - t. For t = -0.5 eV the singlet is 2 eV lower.
# Symbols: d = vacancy-metal distance, a = metal-metal edge, S = overlap,
# tau = H_ij - e*S (reduced coupling), U = on-site repulsion,
# v = coupling to a host orbital, D = energy of that host orbital.
# Energies are in eV and lengths in angstrom unless a name says otherwise.
import itertools
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.constants import physical_constants, k, e as charge
from pyscf import gto

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
pairs = list(itertools.combinations(range(4), 2))


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def matrix_from_pairs(onsite, couplings):
    h = np.diag(np.array(onsite, dtype=float))
    for (i, j), c in zip(pairs, couplings):
        h[i, j] = h[j, i] = c
    return h


# Rough rounded geometry of an oxygen site in In2O3 (fractions of a cubic cell)
cell = 10.12
oxygen = np.array([0.390, 0.155, 0.382])
indium = np.array([[0.250, 0.250, 0.250], [0.466, 0.000, 0.250],
                   [0.500, 0.250, 0.534], [0.250, 0.034, 0.500]])
bonds = cell * np.linalg.norm(indium - oxygen, axis=1)
real_edges = np.array([cell * np.linalg.norm(indium[i] - indium[j])
                       for i, j in pairs])
d = bonds.mean()

# Regular tetrahedron with the mean bond length
signs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
sites = d / np.sqrt(3) * signs
edges = np.array([np.linalg.norm(sites[i] - sites[j]) for i, j in pairs])
a = d * np.sqrt(8 / 3)
assert np.allclose(edges, a, atol=1e-12)

# Main diagonalisation
onsite, t = 0.0, -0.5
h = matrix_from_pairs([onsite] * 4, [t] * 6)
levels, vectors = np.linalg.eigh(h)
assert np.allclose(levels, [onsite + 3*t] + [onsite - t]*3, atol=1e-12)
splitting = levels[1] - levels[0]
assert abs(splitting - 2.0) < 1e-12
assert np.allclose(np.abs(vectors[:, 0]), 0.5, atol=1e-12)
# The numerical triplet space must be the span of the site coordinates
q, _ = np.linalg.qr(sites)
projector = vectors[:, 1:] @ vectors[:, 1:].T
assert np.allclose(projector, q @ q.T, atol=1e-12)
# A positive coupling must put the triplet lowest
reverse = np.linalg.eigvalsh(matrix_from_pairs([onsite]*4, [-t]*6))
assert np.allclose(reverse, [t, t, t, -3*t], atol=1e-12)

# Symbolic determinant against the claimed factorisation
x, es, ts = sp.symbols("x e t")
hs = sp.Matrix(4, 4, lambda i, j: es if i == j else ts)
determinant = (x*sp.eye(4) - hs).det(method="berkowitz")
assert sp.expand(determinant - (x-es-3*ts)*(x-es+ts)**3) == 0

# Explicit integrals: four Gaussian s orbitals and four unit charges
exponent = 0.10  # inverse bohr squared
mol = gto.M(atom=[["H", tuple(r)] for r in sites], unit="Angstrom",
            basis={"H": [[0, [exponent, 1.0]]]}, verbose=0)
overlap = mol.intor("int1e_ovlp")
hg = (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) * HARTREE
S = overlap[0, 1]
tau = hg[0, 1] - hg[0, 0]*S
gaussian_levels = eigh(hg, overlap, eigvals_only=True)
expected = [hg[0, 0] + 3*tau/(1+3*S)] + [hg[0, 0] - tau/(1-S)]*3
assert tau < 0
assert np.allclose(gaussian_levels, expected, atol=1e-7)
gaussian_gap = gaussian_levels[1] - gaussian_levels[0]
assert abs(gaussian_gap - 4*abs(tau)/((1+3*S)*(1-S))) < 1e-7
w, c = np.linalg.eigh(overlap)
inverse_root = c @ np.diag(w**-0.5) @ c.T
hl = inverse_root @ hg @ inverse_root
t_effective = hl[0, 1]
assert np.allclose(np.diag(hl), hl[0, 0], atol=1e-7)
assert np.allclose([hl[i, j] for i, j in pairs], t_effective, atol=1e-7)
assert abs(gaussian_gap + 4*t_effective) < 1e-7
# Same overlap, but reduced coupling equal to the given -0.5 eV
overlap_levels = eigh(t*(np.ones((4, 4))-np.eye(4)), overlap,
                      eigvals_only=True)
overlap_gap = overlap_levels[1] - overlap_levels[0]

# Unequal edges, with the mean coupling held fixed
distorted = {}
for power in (2, 4):
    weights = real_edges**(-power)
    couplings = t * weights / weights.mean()
    distorted[power] = np.linalg.eigvalsh(
        matrix_from_pairs([onsite]*4, couplings))
    assert np.ptp(distorted[power][1:]) > 0.01
    assert 3*t - 0.05 < distorted[power][0] <= 3*t + 1e-12

# One inequivalent metal site
site_shift = 0.2
shifted = np.linalg.eigvalsh(
    matrix_from_pairs([site_shift, 0, 0, 0], [t]*6))
assert np.sum(np.abs(shifted + t) < 1e-12) == 2
shifted_low = (site_shift+2*t)/2 - np.sqrt(((site_shift-2*t)/2)**2 + 3*t*t)
assert abs(shifted[0] - shifted_low) < 1e-12

# Uniform outward relaxation under the inverse-square coupling law
outward = 0.05
relaxed = np.linalg.eigvalsh(
    matrix_from_pairs([onsite]*4, t*(edges/((1+outward)*edges))**2))
relaxed_gap = relaxed[1] - relaxed[0]

# Two electrons with on-site repulsion, in the full 16-state spatial basis
U = 2.0
identity = np.eye(4)
h2 = np.kron(h, identity) + np.kron(identity, h)
swap = np.zeros((16, 16))
for i in range(4):
    h2[5*i, 5*i] += U
    for j in range(4):
        swap[4*i+j, 4*j+i] = 1
penalty = 1000.0
spin_singlets = np.linalg.eigvalsh(h2 + penalty*(np.eye(16)-swap)/2)[:10]
spin_triplets = np.linalg.eigvalsh(h2 + penalty*(np.eye(16)+swap)/2)[:6]
ground = spin_singlets[0]
ground_formula = (U+4*t)/2 - np.sqrt(((U-4*t)/2)**2 + 12*t*t)
excited_formula = U/2 - np.sqrt(4*t*t + U*U/4)
assert abs(ground - ground_formula) < 1e-9
assert np.allclose(spin_singlets[1:4], excited_formula, atol=1e-9)
assert spin_singlets[4] - spin_singlets[3] > 0.1
assert np.allclose(spin_triplets[:3], 2*t, atol=1e-9)

# One host orbital attached to each metal orbital
v = 0.5
host = {}
for D in (2.0, 0.5):
    h8 = np.block([[h, v*identity], [v*identity, D*identity]])
    values, states = np.linalg.eigh(h8)
    formula = []
    for level in (3*t, -t, -t, -t):
        root = np.sqrt(((level-D)/2)**2 + v*v)
        formula += [(level+D)/2-root, (level+D)/2+root]
    assert np.allclose(values, sorted(formula), atol=1e-12)
    weight = np.sum(states[:4, 1:4]**2) / 3
    host[D] = (values, weight)
assert abs(host[0.5][1] - 0.5) < 1e-12

thermal = k * 300 / charge
natural_scale = HARTREE * (BOHR/a)**2

show("Rough In2O3 cell length", cell, "angstrom", 2)
print("Rough In-O bonds:", np.round(np.sort(bonds), 2), "angstrom")
print("Rough In-In edges:", np.round(np.sort(real_edges), 2), "angstrom")
show("Mean bond d", d, "angstrom", 2)
show("Regular edge a", a, "angstrom", 2)
show("Natural coupling scale 1/a^2, converted", natural_scale, "eV", 2)
show("On-site energy e", onsite, "eV", 1)
show("Given coupling t", t, "eV", 1)
show("Singlet level", levels[0], "eV", 1)
print("Triplet levels:", np.round(levels[1:], 6), "eV")
show("Singlet-triplet splitting", splitting, "eV", 1)
show("Same splitting", splitting/HARTREE, "hartree", 4)
show("One-electron energy of two electrons", 2*levels[0], "eV", 1)
show("Gaussian exponent", exponent, "bohr^-2", 2)
show("Gaussian overlap S", S)
show("Gaussian reduced coupling tau", tau, "eV")
show("Gaussian effective coupling after orthogonalisation",
     t_effective, "eV")
show("Gaussian-model splitting", gaussian_gap, "eV")
show("Splitting for tau=-0.5 eV and this S", overlap_gap, "eV")
for power in distorted:
    print(f"Unequal edges, a^-{power} law, levels:",
          np.round(distorted[power], 3), "eV")
    show("  Spread of former triplet", np.ptp(distorted[power][1:]), "eV")
show("Shift of one metal site", site_shift, "eV", 1)
print("Levels with that shift:", np.round(shifted, 3), "eV")
show("Outward relaxation", 100*outward, "percent", 0)
show("Splitting after relaxation", relaxed_gap, "eV")
show("On-site repulsion U", U, "eV", 1)
show("Two-electron ground energy with U", ground, "eV")
show("Excitation to spin triplet", spin_triplets[0]-ground, "eV")
show("Excitation to spin singlet", spin_singlets[1]-ground, "eV")
show("Host coupling v", v, "eV", 1)
for D, (values, weight) in host.items():
    show("Host orbital energy D", D, "eV", 1)
    print("  Eight levels:", np.round(values, 3) + 0.0, "eV")
    show("  Lowest singlet-to-triplet splitting", values[1]-values[0], "eV")
    show("  Metal-orbital weight in lower triplet", weight)
show("Thermal energy at 300 K", thermal, "eV", 4)
show("Splitting divided by thermal energy", splitting/thermal, "", 1)
print("every check passed")
```

It prints:

```
Rough In2O3 cell length: 10.12 angstrom
Rough In-O bonds: [2.13 2.17 2.2  2.22] angstrom
Rough In-In edges: [3.34 3.34 3.36 3.36 3.83 3.84] angstrom
Mean bond d: 2.18 angstrom
Regular edge a: 3.56 angstrom
Natural coupling scale 1/a^2, converted: 0.60 eV
On-site energy e: 0.0 eV
Given coupling t: -0.5 eV
Singlet level: -1.5 eV
Triplet levels: [0.5 0.5 0.5] eV
Singlet-triplet splitting: 2.0 eV
Same splitting: 0.0735 hartree
One-electron energy of two electrons: -3.0 eV
Gaussian exponent: 0.10 bohr^-2
Gaussian overlap S: 0.104
Gaussian reduced coupling tau: -0.548 eV
Gaussian effective coupling after orthogonalisation: -0.466 eV
Gaussian-model splitting: 1.866 eV
Splitting for tau=-0.5 eV and this S: 1.701 eV
Unequal edges, a^-2 law, levels: [-1.504  0.368  0.546  0.591] eV
  Spread of former triplet: 0.223 eV
Unequal edges, a^-4 law, levels: [-1.514  0.252  0.587  0.675] eV
  Spread of former triplet: 0.423 eV
Shift of one metal site: 0.2 eV
Levels with that shift: [-1.454  0.5    0.5    0.654] eV
Outward relaxation: 5 percent
Splitting after relaxation: 1.814 eV
On-site repulsion U: 2.0 eV
Two-electron ground energy with U: -2.646 eV
Excitation to spin triplet: 1.646 eV
Excitation to spin singlet: 2.232 eV
Host coupling v: 0.5 eV
Host orbital energy D: 2.0 eV
  Eight levels: [-1.57   0.349  0.349  0.349  2.07   2.151  2.151  2.151] eV
  Lowest singlet-to-triplet splitting: 1.919 eV
  Metal-orbital weight in lower triplet: 0.916
Host orbital energy D: 0.5 eV
  Eight levels: [-1.618  0.     0.     0.     0.618  1.     1.     1.   ] eV
  Lowest singlet-to-triplet splitting: 1.618 eV
  Metal-orbital weight in lower triplet: 0.500
Thermal energy at 300 K: 0.0259 eV
Splitting divided by thermal energy: 77.4
every check passed
```
